# Graphene's minimum conductivity depends on geometry, contacts and disorder

A calculation of the current in a graphene transistor near neutrality needs a value for the lowest channel conductivity. One can insert a fixed constant, such as $4e^2/(\pi h)$ or a number taken from another sample, or one can compute the value for the device at hand. The choice matters: for a clean square channel, the constant can be wrong by a factor of two even though the graphene has no defects and the contacts are ideal.

Throughout, $\sigma=(L/W)G$ is the conductivity inferred from the two-terminal conductance $G$ of a strip of length $L$ along the current and width $W$. The temperature is low, and the strip is phase coherent except in the estimate for charged impurities, which uses the diffusive conductivity. Energies are local Fermi energies measured from the Dirac point, $v$ is the Dirac speed, and

$$\sigma_0=\frac{4e^2}{\pi h}=1.273\,\frac{e^2}{h}=49.3\ \mu\mathrm S .$$

## Counter-example: a clean square

**Transmission of one mode.** Let the potential depend on $x$ alone, so that the transverse wavenumber $q$ is conserved. With local Fermi energy $E(x)=\hbar v\kappa(x)$, the Dirac equation in one valley is

$$(-i\sigma_x\partial_x+\sigma_y q)\psi=\kappa\psi .$$

Multiply by $i\sigma_x$ and use $\sigma_x\sigma_y=i\sigma_z$:

$$\partial_x\psi=(q\sigma_z+i\kappa\sigma_x)\psi. \tag{1}$$

In a neutral channel $\kappa=0$, so the upper component grows by $e^{qL}$ and the lower one shrinks by $e^{-qL}$.

The contacts are doped to Fermi wavenumber $k_c$. A wave entering at angle $\theta$, with $\sin\theta=q/k_c$, has spinor $(1,e^{i\theta})$. Reflection replaces $\theta$ by $\pi-\theta$ and gives $(1,-e^{-i\theta})$. Matching at both ends yields

$$t=e^{qL}(1+r),\qquad te^{i\theta}=e^{-qL}(e^{i\theta}-re^{-i\theta}).$$

The first equation gives $r=te^{-qL}-1$. Inserting this in the second, after multiplying it by $e^{qL}$, gives

$$t\left(e^{i\theta+qL}+e^{-i\theta-qL}\right)=e^{i\theta}+e^{-i\theta},\qquad t=\frac{\cos\theta}{\cosh(qL+i\theta)}.$$

Since $|\cosh(x+i\theta)|^2=\cosh^2x\cos^2\theta+\sinh^2x\sin^2\theta=\cos^2\theta+\sinh^2x$,

$$T(q)=\frac{\cos^2\theta}{\cos^2\theta+\sinh^2 qL}. \tag{2}$$

For heavily doped contacts, $k_c\to\infty$ at fixed $q$, so $\theta\to0$ and $T=1/\cosh^2(qL)$. Current passes at zero energy through evanescent waves.

**Allowed wavenumbers.** Take edges made by a large mass term $M\sigma_z$ outside $0<y<W$. Beyond $y=W$ the wave decays as $e^{-py}$. When $M$ dominates the other energies,

$$(i\hbar vp\,\sigma_y+M\sigma_z)\chi=0 .$$

Multiplication by $\sigma_z$, with $\sigma_z\sigma_y=-i\sigma_x$, gives $\hbar vp\,\sigma_x\chi=-M\chi$. For $M>0$, this requires $\sigma_x\chi=-\chi$ at $y=W$. At $y=0$ the decay has the opposite direction and $\sigma_x\chi=+\chi$.

Because $\sigma_x$ reverses the sign of $q$ in the Dirac equation, a solution $\phi(x)$ at $q$ gives the solution $\sigma_x\phi$ at $-q$. The combination

$$\psi=e^{iqy}\phi+e^{-iqy}\sigma_x\phi$$

meets the condition at $y=0$. At $y=W$, $\sigma_x\psi=-\psi$ requires $e^{-iqW}=-e^{iqW}$, hence

$$q_n=\left(n+\tfrac12\right)\frac{\pi}{W},\qquad n=0,1,2,\ldots$$

Negative $q$ repeats the same modes. Reversing the sign of $M$ changes the sign between the two waves but leaves this set unchanged. A numerical diagonalization with the finite mass $60\,\hbar v/W$ outside gives $qW/\pi=0.489$ and $1.467$ for the first two levels, about 2 % below the infinite-mass values. The finite mass accounts for 1.6 %, because the wave reaches a distance of about $W/60$ in total into the outside regions; the rest is an error of the numerical grid.

**The result.** Spin and valley give a factor 4. For $W=L$,

$$\sigma=\frac{4e^2}{h}\left[\frac1{\cosh^2(\pi/2)}+\frac1{\cosh^2(3\pi/2)}+\cdots\right]
=\frac{4e^2}{h}(0.1588+0.0003+\cdots)=0.637\,\frac{e^2}{h}.$$

This is half of $\sigma_0$. The material, its cleanliness and the contact model were not altered; the aspect ratio alone departs from the wide limit.

## The correct statement and its proof

For a clean neutral strip with abrupt, heavily doped contacts,

$$\frac{\sigma}{\sigma_0}=1+2\sum_{m=1}^{\infty}\cos(2\pi m\alpha)\frac{X_m}{\sinh X_m},\qquad X_m=\frac{\pi mW}{L}, \tag{3}$$

where $\alpha=1/2$ for infinite-mass edges and $\alpha=0$ for metallic armchair edges. The value $\sigma_0$ is the limit $W/L\to\infty$. It contains no material parameter, but it is not a value that every sample must show: finite contact doping, doping that spreads from the contacts, and a disorder potential can each change it. The first of these changes is derived below, and the other two are established by explicit cases.

**Armchair edges.** In an armchair ribbon with $N$ atomic rows, the transverse waves are $\sin[p\pi j/(N+1)]$. At zero longitudinal wavenumber their energies are $\pm t_0|1+2\cos[p\pi/(N+1)]|$, with $t_0$ the hopping energy. If $N+1$ is a multiple of 3, one value of $p$ gives zero. A shift of $p$ by $n$ changes the angle $2\pi/3$ by $\delta=n\pi/(N+1)$, and

$$1+2\cos(2\pi/3+\delta)\simeq-\sqrt3\,\delta .$$

With lattice constant $a$, $\hbar v=\sqrt3\,at_0/2$ and $W=(N+1)a/2$, the energy is $\hbar v\pi|n|/W$. Thus $q_n=n\pi/W$ for every integer $n$. Each sine combines the two valleys, so each $n$ carries only the spin factor 2.

**Poisson summation.** For mass edges, the terms $n$ and $-n-1$ are equal, so four times the sum over $n\ge0$ is twice the sum over all integers. Both edges therefore obey

$$\sigma=\frac{2e^2}{h}\frac LW\sum_{n=-\infty}^{\infty}\frac1{\cosh^2[(n+\alpha)\pi L/W]}.$$

Poisson summation replaces $\sum_nf(n+\alpha)$ by $\sum_me^{2\pi im\alpha}\hat f(m)$, where $\hat f(m)=\int f(x)e^{-2\pi imx}dx$. Setting $u=\pi Lx/W$ gives

$$\hat f(m)=\frac{W}{\pi L}J(k),\qquad J(k)=\int_{-\infty}^{\infty}\frac{e^{iku}}{\cosh^2u}du,\qquad k=\frac{2mW}{L}.$$

The sign in the exponent is immaterial because $1/\cosh^2u$ is even. Shifting the contour by $i\pi$ multiplies the integral by $e^{-\pi k}$ and encloses the pole at $i\pi/2$. There $\cosh^2u=-\sinh^2w$ with $w=u-i\pi/2$, so the residue is $-ike^{-\pi k/2}$. Therefore

$$J(1-e^{-\pi k})=2\pi i(-ik)e^{-\pi k/2},\qquad J=\frac{\pi k}{\sinh(\pi k/2)}=\frac{2X_m}{\sinh X_m},$$

and $J(0)=2$. Substitution gives equation (3), with the terms $m$ and $-m$ combined.

**Reading the formula.** At $W/L=4$, mass and armchair edges both give $1.27\,e^2/h$. At $W/L=2$, they give 1.21 and 1.33; at $W/L=1$, 0.64 and 2.03. The edge therefore decides even the sign of the correction.

In a long, narrow strip with mass edges, the two lowest terms of the all-integer sum give

$$\sigma\simeq16(e^2/h)(L/W)e^{-\pi L/W},$$

which vanishes. An ideal metallic armchair strip, with all bonds equal, retains a mode with $q=0$ and $T=1$, so $\sigma\simeq2(e^2/h)L/W$. In real ribbons the edge bonds differ from the inner ones, which opens a small gap, so this mode also decays in a long strip. At $W/L=0.5$ the full sums are 0.06 and $4.00\,e^2/h$.

The wide limit was also tested on a honeycomb lattice 60 cells long with contact energy $0.3t_0$. It gave $1.262\,e^2/h$, 0.9 % below $\sigma_0$. Most of this difference comes from the contact energy, which is not small on the scale of the band. At $q=0$ it leaves a phase mismatch $\theta_0=\arcsin0.15$ between the sublattice amplitudes of contact and channel, and equation (2) with this fixed angle integrates to $\theta_0\cot\theta_0=0.992$ of $\sigma_0$.

## Contact doping

**An abrupt step.** In the wide limit, sums over modes become integrals. Put $x=qL$ and $s=\sin\theta=x/(k_cL)$. To first order in $s^2$, equation (2) becomes

$$T=\frac{1-s^2}{\cosh^2x-s^2}\simeq\frac{1-s^2\tanh^2x}{\cosh^2x}.$$

The leading integral is $\int_0^\infty dx/\cosh^2x=1$. For the correction, integrate by parts, using $(\tanh^3x-1)/3$ as the antiderivative of $\tanh^2x/\cosh^2x$:

$$\int_0^\infty\frac{x^2\tanh^2x}{\cosh^2x}dx=\frac23\int_0^\infty x(1-\tanh^3x)dx.$$

Now $1-\tanh^3x=(1-\tanh x)+\tanh x/\cosh^2x$. The first part integrates with weight $x$ to $\int_0^\infty2x/(e^{2x}+1)\,dx=\pi^2/24$. The second gives $1/2$ after another integration by parts. Hence

$$\frac{\sigma}{\sigma_0}\simeq1-\frac{\pi^2/36+1/3}{(k_cL)^2}=1-\frac{0.6075}{(k_cL)^2}. \tag{4}$$

For $v=10^6$ m/s, $\hbar v=0.658$ eV nm. Contact doping of 0.20 eV then gives $k_c=0.304$ nm$^{-1}$. At $L=150$ nm, $k_cL=45.6$ and the reduction is 0.03 %. At $L=10$ nm, $k_cL=3.04$ and the unexpanded integral gives a reduction of 6.6 % at neutrality; in so short a channel the lowest conductivity lies at negative gate energy and is smaller still.

**Doping that spreads.** A real contact need not dope the graphene in an abrupt step. As a model, let the energy relax toward the gate-controlled value $E_g$ through $\lambda^2E''=E-E_g$, with $E=E_c$ at both contacts. The symmetric solution is

$$E(x)=E_g+(E_c-E_g)\frac{\cosh[(x-L/2)/\lambda]}{\cosh[L/(2\lambda)]}.$$

Equation (1) was integrated through this profile for a wide strip with $L=150$ nm and $E_c=0.20$ eV. The gate energy was varied in 3 meV steps to find the lowest conductivity:

- For $\lambda=10$ nm, the minimum is $1.65\,e^2/h$ at $E_g=-6$ meV, or $1.30\,\sigma_0$.
- For $\lambda=20$ nm, it is $2.13\,e^2/h$ at $E_g=-21$ meV, or $1.67\,\sigma_0$.

Thus doping that extends into the channel matters far more here than the finite doping of an abrupt contact.

The gate response also becomes strongly unequal. For $\lambda=20$ nm, $\sigma$ is $19.3\,e^2/h$ at $E_g=+60$ meV and about $4\,e^2/h$ at $-60$ meV. In the second case $E(x)$ changes sign near each contact. Equation (1) gives local wavenumbers $\pm\sqrt{\kappa^2-q^2}$, so every mode with $q\ne0$ must cross a region with $|\kappa|<|q|$, where it is evanescent. At $+60$ meV, modes with $\hbar v|q|<60$ meV propagate throughout.

## Disorder puddles

A smooth potential $U(x,y)$ makes some places electron-rich and others hole-rich while its mean is zero. Write $u=U/(\hbar v)$ and decompose $\psi$ into the $\sigma_x=\pm1$ amplitudes $a$ and $b$. These are the right- and left-moving waves in heavily doped contacts. Equation (1), with $\kappa=-u$ and $q$ replaced by $\hat q=-i\partial_y$, becomes

$$\partial_xa=\hat qb-iua,\qquad\partial_xb=\hat qa+iub .$$

Now $u(x,y)$ mixes transverse modes. Solving these equations for each incident mode, with 67 transverse modes kept in the calculation below, gives the transmission matrix $\mathbf t$ and $\sigma=(4e^2/h)(L/W)\,\mathrm{Tr}\,\mathbf t\mathbf t^\dagger$.

The case treated has $L=150$ nm, $W=600$ nm, periodic transverse boundaries and a Gaussian potential with correlation $\exp[-r^2/(2\xi^2)]$, $\xi=10$ nm. The clean strip with these boundaries gives $1.33\,e^2/h$. Averages over 30 samples are

- $2.63\pm0.07\,e^2/h$ for an rms potential of 40 meV;
- $4.4\pm0.1\,e^2/h$ for 80 meV.

The uncertainties are standard errors. Halving the slice thickness for six of the 80 meV samples lowered their mean by 5.3 %, so the slicing error of the second value exceeds its statistical error. Integrating the same smooth potentials without slicing lowers the mean of eight 80 meV samples by about 8 %, and raising the number of modes from 67 to 101 moves three samples by up to 10 % each and their mean by about $-2$ %. The 80 meV value is therefore best read as about $4\,e^2/h$, roughly three times the clean value. The mean of eight 40 meV samples changes by much less than its standard error when the slicing is removed.

These are averages at zero mean potential, not minima found by tuning each sample. The calculation omits scattering between valleys and does not determine how atomically sharp disorder changes the value.

## Why different samples can look alike

Charged impurities suggest a reason why values may cluster. Suppose impurities of density $n_{\rm imp}$ lie a distance $d$ from the sheet, in a medium of mean permittivity $\varepsilon$. Define $r_s=e^2/(4\pi\varepsilon\hbar v)$. At residual density $n^*$, $k=\sqrt{\pi n^*}$, and the density of states is $D=2k/(\pi\hbar v)$. Thomas–Fermi screening gives

$$\varphi(q)=\frac{2\pi r_s\hbar v\,e^{-qd}}{q+Q},\qquad Q=\frac{e^2D}{2\varepsilon}=4r_sk .$$

Here $q$ is the transferred wavenumber. Randomly placed impurities contribute independently to the variance:

$$\langle V^2\rangle=n_{\rm imp}\int\frac{d^2q}{(2\pi)^2}\varphi^2
=2\pi r_s^2(\hbar v)^2n_{\rm imp}C(z),$$

$$C(z)=\int_0^\infty\frac{qe^{-2qd}}{(q+Q)^2}dq=(1+z)e^zE_1(z)-1,\qquad z=2Qd,$$

where $E_1(z)=\int_z^\infty e^{-p}dp/p$. The integral follows from the substitution $p=2d(q+Q)$ and one integration by parts. Equating $\langle V^2\rangle$ to the squared Fermi energy $(\hbar v)^2\pi n^*$ gives the self-consistent estimate

$$n^*=2r_s^2C(z)n_{\rm imp}. \tag{5}$$

For scattering through angle $\theta$, the spinor overlap is $(1+\cos\theta)/2$ and the momentum-loss weight is $1-\cos\theta$. Their product is $\sin^2\theta/2$. The energy delta function fixes the final wavenumber to $k$, so the golden rule gives

$$\frac1\tau=\frac{n_{\rm imp}k}{2\pi\hbar^2v}\int_0^{2\pi}\varphi^2\frac{\sin^2\theta}{2}d\theta
=\frac{\pi r_s^2v\,n_{\rm imp}}{4k}I,$$

$$I=\int_0^{2\pi}\frac{\sin^2\theta\,e^{-4kd\sin(\theta/2)}}{[\sin(\theta/2)+2r_s]^2}d\theta,$$

because $q=2k\sin(\theta/2)$. The diffusive relation $\sigma=e^2v^2D\tau/2$ then yields

$$\sigma(n^*)=\frac{e^2}{h}\,2vk\tau=\frac{e^2}{h}\frac{8}{r_s^2I}\frac{n^*}{n_{\rm imp}}. \tag{6}$$

More impurities lower the mobility but raise $n^*$. For graphene between silicon dioxide and vacuum, $r_s=0.893$; take $d=1$ nm. As $n_{\rm imp}$ rises from $10^{11}$ to $2.5\times10^{12}$ cm$^{-2}$, mobility falls from about 52,000 to 2,700 cm$^2$/Vs, a factor of 19.5. The estimated conductivity falls from 17.6 to $7.9\,e^2/h$, a factor of 2.2. Partial cancellation can resemble universality without producing a constant.

At $n_{\rm imp}=5\times10^{11}$ cm$^{-2}$, equation (5) gives $n^*=2.5\times10^{11}$ cm$^{-2}$ and equation (6) gives $11.8\,e^2/h$. Replacing the vacuum by a cover of relative permittivity 20, with impurity density and distance fixed, lowers these to $5.3\times10^{10}$ cm$^{-2}$ and $8.4\,e^2/h$. On the oxide, the quantum capacitance $e^2D$ at $n^*$ is 1.4 µF/cm$^2$; average neutrality does not imply zero capacitance.

This estimate is not a controlled theory of puddles. The constant $Q$ equals the static random-phase screening of graphene only for $q\le2k$. That range covers the scattering rate but not the variance: on the oxide $Q=3.6k$, and at larger $q$ interband polarisation screens more strongly, the denominator tending to $(1+\pi r_s/2)q$. With the full static polarisation in the variance, the conductivity falls from 10.5 to $6.2\,e^2/h$ over the same impurity range, a factor of 1.7. At $5\times10^{11}$ cm$^{-2}$ it gives $n^*=1.8\times10^{11}$ cm$^{-2}$ and $8.1\,e^2/h$, and the cover lowers the latter only to $7.4\,e^2/h$. The Thomas–Fermi values on the oxide are thus too high by roughly 30–70 %, while the partial cancellation remains. For the middle impurity density, the mean free path is 67 nm and the screening length 3.2 nm, so transport is not local on the screening scale. There are only 0.16 impurities per screening area, so a Gaussian potential is doubtful too. The coherent calculation used a different potential and gave smaller conductivities; neither result validates the other's absolute value.

## Comparison with a real device

The 150 nm channel, 0.2 eV contact doping and 40–80 meV disorder are rough but plausible values for graphene on silicon dioxide, where measured minima are roughly several $e^2/h$. Real contacts also add series resistance. With a rough 200 Ω µm per contact, two contacts add 400 Ω µm to the ideal clean-channel value of 3041 Ω µm. The total rises by 13 %, and the inferred conductivity falls by about 12 %.

Temperature limits the clean result as well. The channel energy scale $\hbar v/L$ is 4.4 meV, compared with $k_BT=0.34$ meV at 4 K and 26 meV at 300 K. The low-temperature formula is therefore unsuitable for this channel at room temperature. Thermal electrons and holes, $8.1\times10^{10}$ cm$^{-2}$ each in clean graphene, are then not negligible beside the estimated $n^*$.

For a device calculation, $\sigma_0$ is a justified input when the strip is wide, clean, coherent and cold, and its contacts are heavily doped with abrupt boundaries. The channel Fermi energy and the drain bias times $e$ must also be small compared with $\hbar v/L$, here 4.4 meV; a bias of tens of millivolts already exceeds this limit. Otherwise the conductivity near neutrality has to be calculated or measured for that device. The numerical output below gives the cases used here.

## Numbers as computed

```
hbar*v = 0.6582 eV nm; L = 150 nm
sigma0 = 1.2732 e2/h = 49.33 uS
inverse of sigma0 = 20.27 kohm per square
honeycomb lattice, wide strip: 1.2615 e2/h
mass-edge levels q*W/pi: 0.489, 1.467
W/L=0.5: mass edge 0.0595, metallic armchair 4.0001 e2/h
W/L=1: mass edge 0.6366, metallic armchair 2.0298 e2/h
W/L=2: mass edge 1.2137, metallic armchair 1.3332 e2/h
W/L=4: mass edge 1.2730, metallic armchair 1.2735 e2/h
contact doping = 0.20 eV, k_c = 0.3039 1/nm
abrupt-contact coefficient = 0.6075
abrupt contacts, L=10 nm: k_c L = 3.04, sigma/sigma0 = 0.93378
abrupt contacts, L=150 nm: k_c L = 45.58, sigma/sigma0 = 0.99971
doping tail 10 nm: minimum 1.654 e2/h at E_g = -6 meV
  ratio to sigma0 = 1.299
  at -60 meV 7.599, at +60 meV 17.204 e2/h
doping tail 20 nm: minimum 2.125 e2/h at E_g = -21 meV
  ratio to sigma0 = 1.669
  at -60 meV 3.996, at +60 meV 19.287 e2/h
disorder strip: W = 600 nm, xi = 10 nm, samples = 30
clean periodic strip: 1.3332 e2/h
rms 40 meV: 2.629 +- 0.072 e2/h (standard error)
rms 80 meV: 4.448 +- 0.126 e2/h (standard error)
change on halving the slices = -5.31 %
SiO2/vacuum: mean permittivity = 2.45, r_s = 0.893
impurity distance d = 1.0 nm
n_imp=1.0e+11 cm-2: mobility 52303 cm2/Vs, n*=8.12e+10 cm-2, sigma 17.55 e2/h
n_imp=5.0e+11 cm-2: mobility 11507 cm2/Vs, n*=2.47e+11 cm-2, sigma 11.77 e2/h
n_imp=2.5e+12 cm-2: mobility 2684 cm2/Vs, n*=7.13e+11 cm-2, sigma 7.92 e2/h
first/last row: mobility ratio 19.5, sigma ratio 2.22
high-k cover: permittivity 11.95, r_s 0.183
  n* = 5.31e+10 cm-2, sigma = 8.42 e2/h (5e11 cm-2)
for n_imp = 5e11 cm-2 on SiO2:
  Fermi energy at n* = 58.0 meV
  rms potential, random impurities = 57.8 meV
  quantum capacitance at n* = 1.37 uF/cm2
  golden-rule sigma at n* = 11.77 e2/h
  mean free path = 66.8 nm, screening length = 3.18 nm
  impurities per screening area = 0.159
thermal electrons at 300 K = 8.08e+10 cm-2 (holes equal)
hbar*v/L = 4.39 meV; kT at 4 K = 0.345 meV, at 300 K = 25.9 meV
clean channel L/sigma0 = 3041 ohm um
two contacts at 200 ohm um each add 13.2 % to it
```
